# In-plane g-factor anisotropy from Dresselhaus coupling at a Si/SiO2 interface: a numerical check

```python
"""
Result under test: an interface-localised Dresselhaus coupling
    H_D = beta0 * delta(z) * (K_x sigma_x - K_y sigma_y),  K = k + e A / hbar,
gives an electron in a dot at a flat interface (z = 0, silicon at z > 0) the
in-plane g-factor correction
    dg(phi) = -(4 m0 beta <z> / hbar^2) * R * sin(2 phi),  beta = beta0 |psi(0)|^2.
phi: field angle from [100]; <z>: centroid distance from the interface;
R: factor for a finite in-plane quantum, R -> 1 for a slow dot.
Energies in meV, lengths in nm, magnetic field in T.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros, erf
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import eigsh

MEV = 1e-3 * const.e
C = const.hbar**2 / (2 * const.m_e) / MEV * 1e18       # hbar^2/(2 m0), meV nm^2
MU_B = const.physical_constants["Bohr magneton"][0] / MEV   # meV/T
E_HBAR = const.e / const.hbar * 1e-18                  # e/hbar, 1/(T nm^2)
COULOMB = const.e**2 / (4 * np.pi * const.epsilon_0) / MEV * 1e9  # meV nm

# Rough typical values and round model parameters
field_MVcm = 0.1
slope = field_MVcm * 100.0       # e F in meV/nm
barrier = 3000.0                 # conduction-band offset, meV
m_long, m_tran, m_ox = 0.92, 0.19, 0.45
beta0 = 5.0                      # interface strength, meV nm^2
quantum = 2.0                    # in-plane quantum, meV
B = 1.0
g0 = 2.0
eps_si, eps_ox = 11.7, 3.9
oxide_thickness = 8.0
valley_splitting = 0.3
temperature = 0.1
layer = 0.136                    # monolayer spacing, nm
step_distance = 10.0             # dot centre to atomic step, nm
image_cutoff = 0.2               # nm


def vertical_exact(ef):
    """Ground state by Airy matching with a mass jump and flat oxide."""
    length = (C / (m_long * ef))**(1 / 3)

    def kappa_of(eps):
        return np.sqrt(m_ox * (barrier - eps * ef * length) / C)

    def mismatch(eps):
        ai, aip = airy(-eps)[:2]
        return aip * m_ox - kappa_of(eps) * length * m_long * ai

    eps = brentq(mismatch, 1.02, -ai_zeros(1)[0][0], xtol=1e-13)
    kap = kappa_of(eps)

    def raw(z):
        return airy(z / length - eps)[0]**2

    top = 20 * length
    n_si = quad(raw, 0, top, epsabs=1e-12, limit=200)[0]
    z_si = quad(lambda z: z * raw(z), 0, top, epsabs=1e-12, limit=200)[0]
    r0 = raw(0.0)
    norm = n_si + r0 / (2 * kap)
    mean = (z_si - r0 / (4 * kap**2)) / norm
    return dict(E=eps * ef * length, length=length, kappa=kap,
                density=r0 / norm, mean=mean, p_si=n_si / norm,
                raw=raw)


def vertical_grid(step, extra=None):
    """Finite-volume vertical Hamiltonian: nodes, diagonal, hopping."""
    z = step * np.arange(-round(1.5 / step), round(16 / step) + 1)
    mid = z[:-1] + step / 2
    hop = C / np.where(mid < 0, m_ox, m_long) / step**2
    pot = np.where(z < -step / 2, barrier, slope * z)
    if extra is not None:
        pot = pot + np.where(z > -step / 2, extra(np.maximum(z, 0)), 0.0)
    pot[np.argmin(abs(z))] = barrier / 2
    diagonal = (pot + np.concatenate([hop[:1], hop])
                + np.concatenate([hop, hop[-1:]]))
    return z, diagonal, hop


def grid_state(step, extra=None):
    """Lowest energy, interface density and centroid on the grid."""
    z, d, hop = vertical_grid(step, extra)
    e, v = eigh_tridiagonal(d, -hop, select="i", select_range=(0, 0))
    prob = v[:, 0]**2
    return e[0], prob[np.argmin(abs(z))] / step, prob @ z


def response_factor(step, hw_list):
    """R from the sum over all excited vertical states of the grid."""
    z, d, hop = vertical_grid(step)
    e, v = eigh_tridiagonal(d, -hop)
    i0 = np.argmin(abs(z))
    gap = e[1:] - e[0]
    terms = v[i0, 0] * v[i0, 1:] * (v[:, 1:].T @ (z * v[:, 0]))
    lever = v[i0, 0]**2 * (v[:, 0]**2 @ z)
    return [-(terms * gap / (gap + hw)).sum() / lever for hw in hw_list], gap[0]


# Three-dimensional Hamiltonian with spin
coarse = 0.05
zc, dc, hc = vertical_grid(coarse)
nz = len(zc)
Hz = diags([-hc, dc, -hc], [-1, 0, 1])
Ec, density_c, mean_c = grid_state(coarse)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
low = np.diag(np.sqrt(np.arange(1, 4)), 1)
keep = [4 * i + j for i in range(4) for j in range(4) if i + j <= 2]
quanta = np.array([i + j for i in range(4) for j in range(4) if i + j <= 2])
k_unit = 1j * (low.T - low) / np.sqrt(2)
kx_unit = np.kron(k_unit, np.eye(4))[np.ix_(keep, keep)]
ky_unit = np.kron(np.eye(4), k_unit)[np.ix_(keep, keep)]
n_plane = len(keep)
rng = np.random.default_rng(1)
interface_weight = np.where(abs(zc) < coarse / 2, 1 / coarse, 0.0)


def g_shift(phi, hw=quantum, origin=0.0, weight=interface_weight,
            kind="dresselhaus"):
    """g - g0 from the splitting of the two lowest levels."""
    radius = np.sqrt(2 * C / (m_tran * hw))
    kx, ky = kx_unit / radius, ky_unit / radius
    ax, ay = E_HBAR * B * np.sin(phi), -E_HBAR * B * np.cos(phi)
    arm = zc - origin
    one_p, one_s = np.eye(n_plane), np.eye(2)
    zeeman = 0.5 * g0 * MU_B * B * (np.cos(phi) * sx + np.sin(phi) * sy)
    local = np.kron(np.diag(hw * (quanta + 1.0)), one_s) + np.kron(one_p, zeeman)
    drift = np.kron(2 * C / m_tran * (ax * kx + ay * ky), one_s)
    if kind == "dresselhaus":
        s1, s2 = sx, -sy
    else:
        s1, s2 = sy, -sx
    so_k = beta0 * (np.kron(kx, s1) + np.kron(ky, s2))
    so_a = beta0 * np.kron(one_p, ax * s1 + ay * s2)
    dia = C / m_tran * (ax**2 + ay**2) * arm**2
    H = (kron(Hz + diags(dia), identity(2 * n_plane))
         + kron(identity(nz), csc_matrix(local))
         + kron(diags(arm), csc_matrix(drift))
         + kron(diags(weight), csc_matrix(so_k))
         + kron(diags(weight * arm), csc_matrix(so_a)))
    start = rng.normal(size=H.shape[0]) + 1j * rng.normal(size=H.shape[0])
    e = np.sort(eigsh(csc_matrix(H), k=2, sigma=Ec + hw - 0.5, v0=start,
                      return_eigenvectors=False))
    return (e[1] - e[0]) / (MU_B * B) - g0


# Vertical state: Airy matching against the grid, then force balance
s = vertical_exact(slope)
e_fd, density_fd, mean_fd = grid_state(0.01)
assert abs(e_fd / s["E"] - 1) < 2e-3
assert abs(density_fd / s["density"] - 1) < 3e-3
assert abs(mean_fd / s["mean"] - 1) < 2e-3
bracket = barrier + (barrier - s["E"]) * (m_long / m_ox - 1)
density_force = slope * s["p_si"] / bracket
assert abs(density_force / s["density"] - 1) < 1e-6
shift_s = m_ox / (m_long * s["kappa"])
mean_wall = 2 / 3 * abs(ai_zeros(1)[0][0]) * s["length"] - shift_s
assert abs(mean_wall / s["mean"] - 1) < 0.01

# Angle dependence, gauge independence and finite-frequency factor
fast = 8.0
(R_zero, R_c, R_fast_c), _ = response_factor(coarse, [0.0, quantum, fast])
assert abs(R_zero - 1) < 1e-8
amp_c = 2 * beta0 * density_c * mean_c / C
angles = [0.0, 22.5, 45.0, 90.0, 135.0]
shifts = [g_shift(np.radians(a)) for a in angles]
for a, value in zip(angles, shifts):
    assert abs(value + amp_c * R_c * np.sin(2 * np.radians(a))) < 5e-3 * amp_c
other_gauge = g_shift(np.pi / 4, origin=5.0)
assert abs(other_gauge - shifts[2]) < 2e-3 * amp_c
fast_shift = g_shift(np.pi / 4, hw=fast)
assert abs(fast_shift + amp_c * R_fast_c) < 5e-3 * amp_c

# Controls: uniform coupling gives nothing, Rashba gives an isotropic shift
uniform = g_shift(np.pi / 4, weight=np.full(nz, density_c))
assert abs(uniform) < 5e-3 * amp_c
rashba = [g_shift(p, kind="rashba") for p in (0.0, np.pi / 4)]
for value in rashba:
    assert abs(value + amp_c * R_c) < 5e-3 * amp_c

# Worked example
beta = beta0 * s["density"]
amp = 2 * beta * s["mean"] / C
(R,), gap = response_factor(0.01, [quantum])
amp_R = amp * R
larmor = amp_R * MU_B * B * MEV / const.h * 1e-6


def amplitude(ef):
    t = vertical_exact(ef)
    return 2 * beta0 * t["density"] * t["mean"] / C


exponent = np.log(amplitude(2 * slope) / amplitude(slope / 2)) / np.log(4)
assert abs(exponent - 2 / 3) < 0.03

# Estimates for neglected effects.
# The step factor uses the dot density without the step. The energy jump of about
# 1.4 meV between the terraces changes it to about 0.8 or 0.4, depending on its sign.
# The lever change for a spread coupling holds at fixed beta. At fixed beta0, beta
# itself grows about 3.5 times.
image_scale = COULOMB / (4 * eps_si) * (eps_si - eps_ox) / (eps_si + eps_ox)
_, density_im, mean_im = grid_state(0.01, lambda z: image_scale / (z + image_cutoff))
image_change = density_im * mean_im / (density_fd * mean_fd) - 1
z_layer = (quad(lambda z: z * s["raw"](z), 0, layer)[0]
           / quad(s["raw"], 0, layer)[0])
radius = np.sqrt(2 * C / (m_tran * quantum))
step_factor = erf(step_distance / radius)
step_quad = quad(lambda x: np.sign(step_distance - x) * np.exp(-(x / radius)**2)
                 / (radius * np.sqrt(np.pi)), -8 * radius, 8 * radius,
                 points=[step_distance], limit=200)[0]
assert abs(step_factor - step_quad) < 1e-7
so_length = 2 * C / (m_tran * beta)
log_tunnel = -2 * s["kappa"] * oxide_thickness / np.log(10)

print(f"Silicon field: {field_MVcm:.2f} MV/cm")
print(f"Potential slope eF: {slope:.1f} meV/nm")
print(f"Barrier: {barrier / 1000:.1f} eV")
print(f"Masses m_l, m_t, m_ox: {m_long}, {m_tran}, {m_ox} m0")
print(f"Interface strength beta0: {beta0:.1f} meV nm^2")
print(f"In-plane quantum: {quantum:.1f} meV")
print(f"Magnetic field: {B:.1f} T; bare g: {g0:.1f}")
print(f"hbar^2/(2 m0): {C:.3f} meV nm^2")
print(f"Airy length: {s['length']:.4f} nm")
print(f"Vertical ground energy: {s['E']:.3f} meV")
print(f"First vertical gap: {gap:.2f} meV")
print(f"Oxide decay constant kappa: {s['kappa']:.3f} 1/nm")
print(f"Interface density, quadrature: {s['density']:.6e} 1/nm")
print(f"Interface density, force balance: {density_force:.6e} 1/nm")
print(f"Centroid <z>: {s['mean']:.4f} nm")
print(f"Shifted-wall estimate of <z>: {mean_wall:.4f} nm")
print(f"Wall shift s: {shift_s:.4f} nm")
print(f"Averaged beta: {beta * 1000:.3f} ueV nm")
print(f"Slow-dot g amplitude: {amp:.4e}")
print(f"Finite-frequency factor R: {R:.4f}")
print(f"g amplitude with R: {amp_R:.4e}")
print(f"dg at 45 deg, [110]: {-amp_R:.4e}")
print(f"dg at 135 deg, [-110]: {amp_R:.4e}")
print(f"Larmor shift size at 45 deg: {larmor:.2f} MHz")
print(f"Field exponent of amplitude, no image potential: {exponent:.4f}")
print(f"3D test grid spacing: {coarse:.2f} nm")
print(f"3D test grid, formula amplitude with R: {amp_c * R_c:.4e}")
for a, value in zip(angles, shifts):
    print(f"3D diagonalization, dg at {a:.1f} deg: {value:.4e}")
print(f"3D, 45 deg, gauge origin at 5 nm: {other_gauge:.4e}")
print(f"3D, 45 deg, quantum {fast:.0f} meV: {fast_shift:.4e}")
print(f"Formula, 45 deg, quantum {fast:.0f} meV: {-amp_c * R_fast_c:.4e}")
print(f"3D, uniform coupling, 45 deg: {uniform:.1e}")
print(f"3D, Rashba, 0 and 45 deg: {rashba[0]:.4e}, {rashba[1]:.4e}")
print(f"Image potential (silicon side only, no gate, cutoff {image_cutoff} nm), change: {100 * image_change:.1f} %")
print(f"Coupling spread over {layer} nm, lever change at fixed beta: {-100 * z_layer / s['mean']:.1f} %")
print(f"Dot radius: {radius:.2f} nm")
print(f"Step at {step_distance:.0f} nm, beta factor without energy jump: {step_factor:.3f}")
print(f"Probability in oxide: {1 - s['p_si']:.2e}")
print(f"Spin-orbit length: {so_length / 1000:.1f} um")
print(f"(radius/spin-orbit length)^2: {(radius / so_length)**2:.1e}")
print(f"Transverse term, (amplitude with R)^2/(2 g0): {amp_R**2 / (2 * g0):.1e}")
print(f"Zeeman splitting: {g0 * MU_B * B:.4f} meV")
print(f"Valley splitting, rough: {valley_splitting:.1f} meV")
print(f"Spin-valley crossing field: {valley_splitting / (g0 * MU_B):.2f} T")
print(f"kT at {temperature} K: {const.k * temperature / MEV:.4f} meV")
print(f"Oxide field: {field_MVcm * eps_si / eps_ox:.2f} MV/cm")
print(f"log10 tunnelling factor, {oxide_thickness:.0f} nm oxide, flat barrier: {log_tunnel:.1f}")
print("all tests passed")
```

Printed output:

```
Silicon field: 0.10 MV/cm
Potential slope eF: 10.0 meV/nm
Barrier: 3.0 eV
Masses m_l, m_t, m_ox: 0.92, 0.19, 0.45 m0
Interface strength beta0: 5.0 meV nm^2
In-plane quantum: 2.0 meV
Magnetic field: 1.0 T; bare g: 2.0
hbar^2/(2 m0): 38.100 meV nm^2
Airy length: 1.6059 nm
Vertical ground energy: 36.722 meV
First vertical gap: 28.10 meV
Oxide decay constant kappa: 5.916 1/nm
Interface density, quadrature: 1.640467e-03 1/nm
Interface density, force balance: 1.640467e-03 1/nm
Centroid <z>: 2.4204 nm
Shifted-wall estimate of <z>: 2.4205 nm
Wall shift s: 0.0827 nm
Averaged beta: 8.202 ueV nm
Slow-dot g amplitude: 1.0421e-03
Finite-frequency factor R: 0.9609
g amplitude with R: 1.0014e-03
dg at 45 deg, [110]: -1.0014e-03
dg at 135 deg, [-110]: 1.0014e-03
Larmor shift size at 45 deg: 14.02 MHz
Field exponent of amplitude, no image potential: 0.6591
3D test grid spacing: 0.05 nm
3D test grid, formula amplitude with R: 9.8002e-04
3D diagonalization, dg at 0.0 deg: 7.7222e-08
3D diagonalization, dg at 22.5 deg: -6.9301e-04
3D diagonalization, dg at 45.0 deg: -9.8016e-04
3D diagonalization, dg at 90.0 deg: 7.7222e-08
3D diagonalization, dg at 135.0 deg: 9.7984e-04
3D, 45 deg, gauge origin at 5 nm: -9.8017e-04
3D, 45 deg, quantum 8 meV: -8.8312e-04
Formula, 45 deg, quantum 8 meV: -8.8307e-04
3D, uniform coupling, 45 deg: -1.6e-07
3D, Rashba, 0 and 45 deg: -9.8016e-04, -9.8016e-04
Image potential (silicon side only, no gate, cutoff 0.2 nm), change: -32.0 %
Coupling spread over 0.136 nm, lever change at fixed beta: -3.6 %
Dot radius: 14.16 nm
Step at 10 nm, beta factor without energy jump: 0.682
Probability in oxide: 1.39e-04
Spin-orbit length: 48.9 um
(radius/spin-orbit length)^2: 8.4e-08
Transverse term, (amplitude with R)^2/(2 g0): 2.5e-07
Zeeman splitting: 0.1158 meV
Valley splitting, rough: 0.3 meV
Spin-valley crossing field: 2.59 T
kT at 0.1 K: 0.0086 meV
Oxide field: 0.30 MV/cm
log10 tunnelling factor, 8 nm oxide, flat barrier: -41.1
all tests passed
```
